\section*{Capacitance transients corrected for the edge layer where trap capture balances emission}

\section{Definitions and conventions}

The device is a Schottky diode on n-type material, with $x$ measured from the metal into the semiconductor. Atomic units are used in the algebra, so the elementary charge is one and the permittivity is $\kappa/4\pi$. Temperature $T$ means the thermal energy. Capacitance, charge and trap number are per unit area, except where a diode area is given.

The band bending $\psi(x)$ is the upward shift of the electron energy relative to the neutral bulk. It falls from $\psi_s$ at the metal to zero in the bulk. The traps are acceptor-like: neutral when empty, singly negative when filled. Their density $N_t$ and the shallow donor density $N_D$ are uniform. Traps in the bulk are full, so neutrality there fixes the free-electron density at $N=N_D-N_t$. If $p(x)$ is the density of emptied traps and $n(x)$ that of free electrons, the charge density is
\begin{equation}
\rho=N_D-n-(N_t-p)=N-n+p .
\end{equation}
Electron energy is minus the electrostatic potential, so Poisson's equation reads
\begin{equation}
\psi''=\frac{4\pi}{\kappa}\,(N-n+p),\qquad n=N\exp(-\psi/T). \label{poisson}
\end{equation}
The second relation assumes nondegenerate electrons and a flat electron quasi-Fermi level through the edge of the depletion layer.

Each trap emits an electron at rate $e$ and, when empty, captures one at rate $cn$:
\begin{equation}
\dot p=e(N_t-p)-c\,n\,p . \label{rate}
\end{equation}
Here $e$ is taken independent of field, and exchange with the valence band is left out.

In the measurement a steady reverse bias empties traps, a pulse of smaller reverse bias and length $t_p$ refills some of them, and the capacitance is followed after the reverse bias returns. It starts at $C_0$ and ends at $C_\infty$. The test signal is too fast for the traps to follow.

According to (\ref{rate}), a filled trap below the Fermi level emits at the same rate $e$ as any other filled trap. What vanishes in the steady state is the net emission, because capture from the tail of free electrons replaces each loss. The correction must therefore locate the boundary set by emission and capture together.

\section{The simple case: a sharp depletion edge and no edge layer}

Let $n=0$ for $x<W$ and let the material be neutral beyond. Multiply (\ref{poisson}) by $x$ and integrate by parts:
\begin{equation}
\int_0^\infty x\psi''dx=\big[x\psi'\big]_0^\infty-\int_0^\infty\psi'dx=\psi_s .
\end{equation}
Hence
\begin{equation}
\psi_s=\frac{4\pi}{\kappa}\left[\frac{NW^2}{2}+\int_0^W x\,p\,dx\right]. \label{simplebalance}
\end{equation}
With $p$ frozen, a small change of voltage moves only the edge. Then $d\psi_s=(4\pi/\kappa)NW\,dW$ and $dQ=N\,dW$, so
\begin{equation}
C=\frac{dQ}{d\psi_s}=\frac{\kappa}{4\pi W}. \label{cap}
\end{equation}

Suppose that the traps are empty for $x<x_P$ just after the pulse and for $x<x_R$ at the end. The widths are $W_0$ and $W$. Since $\psi_s$ is the same in both states, (\ref{simplebalance}) gives
\begin{equation}
\frac{NW_0^2}{2}+\frac{N_tx_P^2}{2}=\frac{NW^2}{2}+\frac{N_tx_R^2}{2},
\end{equation}
or
\begin{equation}
W_0^2-W^2=\frac{N_t}{N}\,(x_R^2-x_P^2). \label{difference}
\end{equation}
Emission removes negative charge from the traps, so the layer shrinks and the capacitance rises. Because $C_\infty/C_0=W_0/W$, division by $W^2$ yields
\begin{equation}
N_t=N\left[\left(\frac{C_\infty}{C_0}\right)^2-1\right]\frac{W^2}{x_R^2-x_P^2}. \label{general}
\end{equation}

Without an edge layer, $x_R=W$ and $x_P=W_P$, the width during the pulse. As a limit, let the pulse fill the whole layer, $x_P=0$, and let the signal be small. The square bracket becomes $2(C_\infty-C_0)/C_\infty$, and
\begin{equation}
N_t\simeq 2N\,\frac{C_\infty-C_0}{C_\infty}. \label{crude}
\end{equation}
This limit assigns the signal to traps in the entire depletion layer. What remains is to find the true boundaries $x_R$ and $x_P$.

\section{A thermal edge}

Near the edge the traps are full and $p=0$. Multiply (\ref{poisson}) by $\psi'$ and integrate from the bulk, where $\psi=\psi'=0$:
\begin{equation}
\frac{\psi'^2}{2}=\frac{4\pi N}{\kappa}\left[\psi-T\left(1-\exp(-\psi/T)\right)\right].
\end{equation}
Once $\psi\gg T$, the exponential drops out. Put $y=\sqrt{\psi-T}$, so that $\psi'=2yy'$. Since $\psi$ falls with $x$, the negative root applies:
\begin{equation}
2yy'=-\sqrt{\frac{8\pi N}{\kappa}}\,y
\quad\Longrightarrow\quad
y'=-\sqrt{\frac{2\pi N}{\kappa}} .
\end{equation}
Integration introduces one constant, the effective edge $W$ at which the extrapolated $y$ vanishes:
\begin{equation}
\psi=T+\frac{2\pi N}{\kappa}(W-x)^2
=T\left[1+\frac{(W-x)^2}{2L^2}\right],\qquad
L^2=\frac{\kappa T}{4\pi N}. \label{parabola}
\end{equation}

It must be shown that this $W$ is the width which the capacitance measures. Choose a point $x_1$ in the edge layer where (\ref{parabola}) holds and $p$ is still negligible. For $x<x_1$, define $\chi=\psi-T-(2\pi N/\kappa)(W-x)^2$. Then $\chi''=(4\pi/\kappa)p$, while $\chi=\chi'=0$ at $x_1$. Integrating by parts as before gives $\chi(0)=(4\pi/\kappa)\int_0^{x_1}xp\,dx$, so that
\begin{equation}
\psi_s=T+\frac{4\pi}{\kappa}\left[\frac{NW^2}{2}+\int x\,p\,dx\right]. \label{balance}
\end{equation}
The field at the metal gives $Q=NW+\int p\,dx$. At frozen $p$ the variations are those of the sharp edge, and (\ref{cap}) survives. The constant $T$ cancels between two states at equal voltage, so (\ref{difference}) and (\ref{general}) survive too. The thermal tail enters through the trap boundaries.

\section{The steady boundary}

Setting $\dot p=0$ in (\ref{rate}) gives
\begin{equation}
\frac{p}{N_t}=\frac{1}{1+s},\qquad
s=\frac{cn}{e}=\exp\left(\frac{\Delta-\psi}{T}\right),\qquad
\Delta=T\ln\frac{cN}{e}. \label{steady}
\end{equation}
In equilibrium the ratio of filled to empty traps is $\exp[(E_F-E_t-\psi)/T]$, with $E_t$ the level in the bulk and any degeneracy ratio absorbed in it. Comparison gives $\Delta=E_F-E_t$. Half filling, $s=1$, therefore occurs where the level crosses the Fermi level and where $cn=e$. These are one condition.

Put $\psi=\Delta$ in (\ref{parabola}) and call the distance from the edge $\lambda=W-x_R$:
\begin{equation}
\lambda^2=2L^2\left(\frac{\Delta}{T}-1\right)
=\frac{\kappa(\Delta-T)}{2\pi N}. \label{lambda}
\end{equation}
In SI units this is $\lambda^2=2\varepsilon(\Delta-T)/(q^2N)$, with energies in joules and $\varepsilon$ the permittivity. The term $-T$ belongs there because $W$ is the width given by the capacitance. The traps in the layer are full except close to the boundary, so its charge density is nearly $N$ even when $N_t$ is comparable with $N$, and $\lambda$ does not depend on bias. Only for $N_t\gg N$ does the tail of emptied traps near the boundary shorten $\lambda$ noticeably.

If the pulse is long enough for a steady state, $x_P=W_P-\lambda$. Factoring the difference of squares shows the size of the correction:
\begin{equation}
\frac{(W-\lambda)^2-(W_P-\lambda)^2}{W^2-W_P^2}
=1-\frac{2\lambda}{W+W_P}. \label{ratio}
\end{equation}
It disappears when $\lambda\ll W+W_P$, the limit of large bias. The equal shift of the two boundaries does not cancel it: the capacitance weights each trap by its depth $x$, and the shift moves the whole emitting window to smaller depth.

The boundary is not perfectly sharp. In the variable $\psi/T$, the occupation (\ref{steady}) is a logistic step of mean $\Delta/T$ and variance $\pi^2/3$. With $u=W-x$, (\ref{parabola}) gives $u^2=2L^2(\psi/T-1)$, so the mean of $u^2$ is $\lambda^2$. Differentiating twice with respect to $\psi/T$ gives $-L^4/u^3$, and to second order
\begin{equation}
\langle u\rangle\simeq\lambda-\frac{\pi^2L^4}{6\lambda^3}. \label{smear}
\end{equation}
The sharp boundary is good when this shift is small compared with $\lambda$, which requires $\Delta\gg T$.

\section{A pulse of finite length}

Just inside the steady boundary capture is slow, since there $cn$ is comparable with $e$. A pulse shorter than $1/e$ cannot complete the filling. Assume that the traps near $x_P$ were empty before the pulse and that $N_t\ll N$, so that $n$ hardly changes while they fill. With $\theta=et_p$, the solution of (\ref{rate}) from $p=N_t$ gives the filled fraction
\begin{equation}
f=\frac{s}{1+s}\left[1-\exp\left(-(1+s)\theta\right)\right].
\end{equation}
Let $z=\ln s$, which is linear in $\psi$. Replace $f$ by a sharp step at $z_b$ of equal area, $\int[H(z-z_b)-f]dz=0$, with $H$ the unit step function. This $z_b$ is also the mean of the distribution $df/dz$, so the mean of $u^2$ is preserved. Differentiate the area condition with respect to $\theta$, using $dz=ds/s$:
\begin{equation}
-\frac{dz_b}{d\theta}
=\int_{-\infty}^{\infty}\frac{\partial f}{\partial\theta}\,dz
=\int_0^\infty s\exp\left(-(1+s)\theta\right)\frac{ds}{s}
=\frac{\exp(-\theta)}{\theta}.
\end{equation}
For $\theta\to\infty$ the step is symmetric about $z=0$, so $z_b\to0$. Therefore
\begin{equation}
z_b=\int_\theta^\infty\frac{\exp(-t)}{t}\,dt=E_1(\theta).
\end{equation}
At the boundary $\psi=\Delta-TE_1(\theta)$, and (\ref{parabola}) gives
\begin{equation}
\lambda_P^2=\lambda^2-2L^2E_1(et_p),\qquad x_P=W_P-\lambda_P, \label{lambdap}
\end{equation}
where $W_P$ is the width at the end of the pulse. The corrected trap density is
\begin{equation}
N_t=N\left[\left(\frac{C_\infty}{C_0}\right)^2-1\right]
\frac{W^2}{(W-\lambda)^2-(W_P-\lambda_P)^2}. \label{result}
\end{equation}

There are two limits. A long pulse has $E_1\to0$ and returns $\lambda_P=\lambda$. For a short pulse $E_1(\theta)\simeq-\gamma-\ln\theta$, with $\gamma$ Euler's constant, and since $\Delta/T=\ln(cN/e)$,
\begin{equation}
\lambda_P^2\simeq2L^2\left[\ln(cNt_p)+\gamma-1\right].
\end{equation}
The emission rate has dropped out, as it should when nothing has time to emit during the pulse. The formula requires $cNt_p\gg1$. It also fails if $x_P$ reaches the metal.

\section{The decay is not a single exponential}

Measure time after the pulse by $\tau=et$. To first order in $N_t/N$, $n$ may be taken from the final state, and each point relaxes as $\exp[-(1+s)\tau]$. Traps near the depletion edge thus settle faster than those closer to the metal. Equation (\ref{balance}) at constant $\psi_s$ gives
\begin{equation}
W(t)^2-W^2=\frac{2}{N}\int x\,(p_\infty-p_0)\exp\left(-(1+s)\tau\right)dx,
\end{equation}
where $p_0$ and $p_\infty$ are the initial and final profiles. Near $x_P$, $s\ll1$ and the decay factor is $\exp(-\tau)$. Near $x_R$, $p_0\simeq0$. Taking out the same factor leaves the profile $g=\exp(-s\tau)/(1+s)$, which is again a smooth step. Its equal-area boundary $z_\tau$ obeys
\begin{equation}
\frac{dz_\tau}{d\tau}=\int\frac{\partial g}{\partial\tau}\,dz
=-\int_0^\infty\frac{\exp(-s\tau)}{1+s}\,ds
=-\exp(\tau)E_1(\tau),
\end{equation}
the last step by the substitution $t=(1+s)\tau$. Since $E_1'=-\exp(-\tau)/\tau$, the derivative of $\exp(\tau)E_1(\tau)+\ln\tau$ is $\exp(\tau)E_1(\tau)$. This sum tends to $-\gamma$ as $\tau\to0$, where $z_\tau=0$. Hence
\begin{equation}
z_\tau=-G(\tau),\qquad G(\tau)=\exp(\tau)E_1(\tau)+\ln\tau+\gamma ,
\end{equation}
and with $\lambda_\tau^2=\lambda^2+2L^2G(\tau)$ the normalized signal is
\begin{equation}
S(\tau)=\frac{W(t)^2-W^2}{W_0^2-W^2}
=\exp(-\tau)\,\frac{(W-\lambda_\tau)^2-x_P^2}{(W-\lambda)^2-x_P^2}. \label{signal}
\end{equation}
As $G$ grows, the fraction falls below one, so an exponential fit gives a rate above $e$. At late times, $\tau\gg1$, one has $\exp(\tau)E_1(\tau)\to1/\tau$. Then $dG/d\tau\to1/\tau$, and the local rate returns slowly towards $e$ while $W-\lambda_\tau$ stays well above $x_P$.

Numerical quadrature at $\theta=0.0157$, $0.3$ and $2$, and at the same values of $\tau$, reproduces $E_1(\theta)$ and $-G(\tau)$ to within $10^{-5}$.

\section{A silicon diode at 220 K}

Take $N=10^{15}$ cm$^{-3}$, $N_t=2\times10^{12}$ cm$^{-3}$, a trap 0.45 eV below the conduction edge and a capture cross-section of $10^{-15}$ cm$^2$. The diode has an area of 1 mm$^2$. The reverse bias is 5 V, and the pulse lowers it to 1 V for 1 ms. The metal barrier is 0.70 eV and $\kappa=11.7$.

The Fermi level lies 0.1854 eV below the conduction edge, so $\Delta=0.45-0.1854=0.2646$ eV, or $13.96\,T$. With $L=110.7$ nm,
\begin{equation}
\lambda=110.7\sqrt{2(13.96-1)}\ \mathrm{nm}\simeq564\ \mathrm{nm},
\end{equation}
or about 5640 angstrom. The emission rate is 15.7 s$^{-1}$, so $et_p=0.0157$ and $E_1=3.592$. Then
\begin{equation}
\lambda_P=\sqrt{563.6^2-2(110.7)^2(3.592)}\ \mathrm{nm}\simeq479\ \mathrm{nm}.
\end{equation}

To test these results, (\ref{poisson}) and (\ref{rate}) were solved together on a grid through pulse and recovery, with the capacitance taken from the linear response at frozen traps. The half-filled point lies 563.6 nm from the measured edge, in agreement with (\ref{lambda}). Omitting $-T$ would give 584.9 nm. Halfway through the edge layer the traps are still 99.994\% full after ten emission times, although each emits at rate $e$. The smearing shift (\ref{smear}) is 1.4 nm.

The simulated capacitances are $C_0=38.864$ pF and $C_\infty=38.884$ pF. Their difference before rounding is 19.637 fF, so $(C_\infty/C_0)^2-1=1.0108\times10^{-3}$. The widths are $W=2664.2$ nm and $W_P=1390.1$ nm. The boundaries are thus $x_R=2100.6$ nm and $x_P=911.0$ nm, and
\begin{equation}
N_t=10^{15}\,\frac{1.0108\times10^{-3}}{(2100.6^2-911.0^2)/2664.2^2}
=\frac{1.0108\times10^{12}}{0.5047}
\simeq2.00\times10^{12}\ \mathrm{cm^{-3}},
\end{equation}
or $2.00\times10^{-12}$ per cubic angstrom. The density put in is recovered to within 0.2\%. The same simulated data, treated with less care, give:
\begin{itemize}
\item $1.01\times10^{12}$ cm$^{-3}$ without any window, 49\% below the input;
\item $1.39\times10^{12}$ cm$^{-3}$ with the pulse window but no edge layer, 31\% below;
\item $1.92\times10^{12}$ cm$^{-3}$ with the edge layer but $\lambda_P$ set equal to $\lambda$, 4\% below.
\end{itemize}

At $\tau=1$ the simulated signal is 0.3563, against 0.3572 from (\ref{signal}) and 0.3679 for a pure exponential. An exponential through the points $\tau=0.5$ and 1.5 gives a rate 1.7\% above $e$ and an initial amplitude 1.4\% too small. Equation (\ref{signal}) predicts a rate excess of 1.6\%. An amplitude obtained in this way would carry its error into $N_t$.

Equation (\ref{general}) with steady boundaries does not require $N_t\ll N$. With $N$ and both biases unchanged, a long pulse and $N_t/N=0.3$, the grid solution returns 0.3004. Replacing the square bracket by $2(C_\infty-C_0)/C_\infty$ returns 0.2705. The finite-pulse and decay formulas were derived to first order and carry no such guarantee.

\section{What a real diode changes}

The values above are round ones in the regime of deep centres in lightly doped silicon. The peak field is 0.041 MV/cm, against a breakdown field of very roughly 0.3 MV/cm. Several neglected effects are small here: about 0.12\% of the shallow donors are neutral in the bulk, $N$ is $6\times10^{-5}$ of the band density of states, and, with equal prefactors assumed for electrons and holes, hole emission and capture of electrons from the metal are each a few millionths of the electron emission.

Field dependence matters more. An electron may be thermally excited to an energy $E$ below the band edge and tunnel through the remaining triangular barrier. In a field $F$ with tunnelling mass $m$, the rate relative to full thermal emission varies as $\exp[E/T-4\sqrt{2m}\,E^{3/2}/(3F)]$. The exponent is stationary at $E=F^2/(8mT^2)$, where it equals $E/(3T)=F^2/(24mT^3)$. Here this is only about 0.04, too small for the stationary point alone to fix the gain, but a second argument gives the same factor with its prefactor. If the capture coefficient does not depend on energy, detailed balance makes $e$ proportional to the thermal density of electron states at the trap. That density is a sum over paths that leave the trap and return after an imaginary time $1/T$. In the potential $-Fx$ the stationary path is $x=Ft(1/T-t)/(2m)$. Its kinetic part contributes $F^2/(24mT^3)$ to the action and its potential part $-F^2/(12mT^3)$, in total $-F^2/(24mT^3)$. Because the potential is linear, the fluctuations about this path are those of a free particle, and the density rises by exactly $\exp[F^2/(24mT^3)]$. For the light mass of 0.19 the gain in $e$ is 4\% at the peak field. The conduction valleys of silicon do not all have their light mass along the field, and a heavier mass gives a smaller gain: the valley average for a field along [100] or [111] is 3\%. These values hold only for a capture coefficient independent of energy. A deep level gives its energy to many phonons, and when the lattice relaxation energy is smaller than the depth of the level, capture from below the band edge needs fewer phonons and is faster, so the gain is larger. A single-mode multiphonon lineshape with a relaxation energy of 0.1 to 0.2 eV raises the valley-averaged gain at the peak field to about 8 to 13\%. The field in the emitting window is lower than the peak, yet the effect competes with the edge correction to the rate: in the dilute limit the two-point excess of 1.6\% becomes about 2\% with the 3\% gain and 3 to 4\% with the multiphonon gain. A measured excess of this size cannot be assigned to the edge layer alone.

A far larger field effect arises at a donor-like trap, which attracts the departing electron. Along the field, the potential $-1/(\kappa r)-Fr$ has its maximum at $r=(\kappa F)^{-1/2}$, so the barrier falls by $2\sqrt{F/\kappa}$. This is 0.045 eV at the peak field. The corresponding Boltzmann factor is about 11, an upper limit on the gain for emission over the barrier, since the barrier falls less in other directions. Such a trap has no single $e$ across the layer, and neither (\ref{signal}) nor an exponential fit applies to it as it stands.

The correction also needs the capture coefficient, though only through a logarithm. With the measured emission rate, widths and capacitances held fixed, a cross-section ten times too large gives $2.06\times10^{12}$ cm$^{-3}$, and one ten times too small gives $1.95\times10^{12}$ cm$^{-3}$, an error of 3\% either way. Nonuniform doping is a different matter: $N$ multiplies the whole result and also sets $\lambda$, and both steps assumed it constant. A graded diode needs the integrals in (\ref{balance}) evaluated with its own doping profile. The remaining digits of the example are in the numerical output below.

\section*{Calculated quantities}
\begin{verbatim}
temperature 220 K; thermal energy 0.01896 eV
dielectric constant 11.7; diode area 1 mm2
masses (rough): DOS 1.08, speed 0.26, light 0.19 m_e
free-electron density N = 1.0e+15 cm^-3
trap density put in = 2.000e+12 cm^-3
trap depth 0.45 eV; metal barrier 0.7 eV
capture cross-section 1e-15 cm2
reverse bias 5.0 V; pulse bias 1.0 V; pulse 1.0 ms
band density of states Nc = 1.769e+19 cm^-3
conduction edge minus Fermi level = 0.1854 eV
Delta = 0.2646 eV; Delta/T = 13.96
surface bending: reverse 5.5146, pulse 1.5146 eV
emission rate e = 15.704 s^-1; c N = 1.807e+07 s^-1
e t_p = 0.01570; E1(e t_p) = 3.5923
Debye length L = 110.72 nm
lam formula = 563.58 nm = 5636 angstrom
lam grid = 563.58 nm; lam without -T = 584.93 nm
lam_P = 479.12 nm
thermal smearing shift of mean depth = 1.38 nm
final width W = 2664.19 nm; pulse width W_P = 1390.11 nm
W0 - W just after pulse = 1.3461 nm
boundaries x_R = 2100.61 nm; x_P = 910.99 nm
Cinf = 38.8839 pF; C0 = 38.8642 pF; C_P = 74.5219 pF
Cinf - C0 = 19.637 fF; (Cinf/C0)^2 - 1 = 1.01079e-03
window factor: no edge 0.7277, with edge 0.5047
N_t uncorrected = 1.011e+12 cm^-3
N_t pulse window only = 1.389e+12 cm^-3
N_t edge, lam_P set to lam = 1.924e+12 cm^-3
N_t fully corrected = 2.003e+12 cm^-3 = 2.003e-12 angstrom^-3
N_t if cross-section x10: 2.061e+12 cm^-3; /10: 1.946e+12 cm^-3
signal at e t = 0.5: grid 0.59325, formula 0.59429, exponential 0.60653
signal at e t = 1.0: grid 0.35630, formula 0.35717, exponential 0.36788
signal at e t = 1.5: grid 0.21462, formula 0.21526, exponential 0.22313
signal at e t = 2.0: grid 0.12948, formula 0.12991, exponential 0.13534
two-point rate / e (e t = 0.5, 1.5): grid 1.0167, formula 1.0155
amplitude from that exponential / true amplitude = 0.9863
filled fraction at mid edge layer after e t = 10: 0.999940
N_t/N = 0.3 case: full relation 0.3004, linearised 0.2705
peak field 0.0413 MV/cm; breakdown (rough) 0.3 MV/cm
tunnelling gain of e at peak field = 4.27 %
Coulomb lowering if donor-like = 0.0451 eV; rate factor 10.8
neutral shallow donors (depth 0.045 eV) = 0.121 %
degeneracy measure N/Nc = 5.65e-05
hole/electron emission (gap 1.14 eV) = 3.2e-06
capture of metal electrons / emission = 1.9e-06
\end{verbatim}
